# Two exponential correlation lengths for interface roughness are not interchangeable

Once the shape of the height covariance is chosen, a simple calculation of roughness-limited mobility needs two numbers for the interface: an rms height $D$ and a correlation length $\Lambda$. Suppose a published characterisation gives $D=0.40$ nm and $\Lambda=1.50$ nm, "exponential correlation", and the mobility routine also asks for the length of an exponential. The decision is whether to enter 1.50 nm. If the publication and the routine write the exponential differently, the right entry may be 1.06 nm. For the inversion layer treated below, at zero temperature and without screening, that wrong entry lowers the computed mobility by a quarter.

## The counter-example

Let $h(\mathbf r)$ be the height of the interface above its mean plane, statistically uniform and isotropic, with covariance $C(r)=\langle h(\mathbf r_0)h(\mathbf r_0+\mathbf r)\rangle$. Two forms are in use:

$$C_{\rm p}(r)=D^2e^{-r/\Lambda},\qquad C_{\rm s}(r)=D^2e^{-\sqrt2\,r/\Lambda}.$$

I call them the plain and the root-two convention. Both are exponentials and both have rms height $D$, since $C(0)=D^2$. The claim to be refuted is that equal $D$ and equal $\Lambda$ therefore describe the same interface.

Define the roughness power as

$$S(q)=\int C(r)\,e^{-i\mathbf q\cdot\mathbf r}\,d^2r ,$$

with no prefactor, so that $C(0)=\int S\,d^2q/(2\pi)^2$. Write both covariances as $D^2e^{-r/a}$, where $a$ is the distance over which the covariance falls by a factor $e$: $a=\Lambda$ in the plain convention, $a=\Lambda/\sqrt2$ in the other. At $q=0$ the phase factor is one, and

$$S(0)=2\pi D^2\int_0^\infty r\,e^{-r/a}\,dr=2\pi D^2a^2 .$$

Hence $S_{\rm p}(0)=2\pi D^2\Lambda^2$ and $S_{\rm s}(0)=\pi D^2\Lambda^2$. With the quoted numbers,

$$S_{\rm p}(0)=2\pi(0.40)^2(1.50)^2=2.262\ \text{nm}^4,\qquad S_{\rm s}(0)=1.131\ \text{nm}^4 .$$

The difference can be seen without any electrons. Average the height over a square patch of side $W$. The variance of that average is a double integral of $C$ over pairs of points in the patch. Pairs separated by $(x,y)$ occupy an area $(W-|x|)(W-|y|)$, so

$$\operatorname{Var}(\bar h)=\frac1{W^2}\int\Big(1-\frac{|x|}W\Big)\Big(1-\frac{|y|}W\Big)C(r)\,dx\,dy .$$

For $W\gg a$ the integration may be extended over the whole plane with an exponentially small error. The leading term is then $S(0)/W^2$. The two linear terms are equal, and together they give

$$-\frac2W\int|x|\,C\,d^2r=-\frac{2D^2}{W}\int_0^\infty r^2e^{-r/a}dr\int_0^{2\pi}|\cos\varphi|\,d\varphi=-\frac{16D^2a^3}{W}.$$

The product term gives $D^2(6a^4)(2)/W^2$, where $6a^4=\int_0^\infty r^3e^{-r/a}dr$ and $2=\int_0^{2\pi}|\sin\varphi\cos\varphi|\,d\varphi$. Dividing both by $2\pi D^2a^2$,

$$\operatorname{Var}(\bar h)\simeq\frac{S(0)}{W^2}\Big(1-\frac{8a}{\pi W}+\frac{6a^2}{\pi W^2}\Big).$$

For $W=30$ nm the rms patch mean is 0.0470 nm in the plain convention and 0.0339 nm in the root-two convention. The variances differ by a factor 1.92; it is not yet 2 because the edge correction is larger for the larger $a$. Two interfaces with different patch statistics are different interfaces, so the claim is false.

## The correct statement

For a two-dimensional interface and equal quoted $D$ and $\Lambda$,

$$\frac{S_{\rm p}(q)}{S_{\rm s}(q)}\equiv\rho(q)=2\left[\frac{1+q^2\Lambda^2/2}{1+q^2\Lambda^2}\right]^{3/2}.$$

This ratio is 2 at $q=0$, decreases steadily, and tends to $1/\sqrt2$ at large $q$. The two descriptions become the same at every $q$ if $D$ is kept and

$$\Lambda_{\rm p}=\Lambda_{\rm s}/\sqrt2 .$$

**Proof.** The conversion is immediate: it makes the two exponents equal at every $r$. For the spectrum, set $s=1/a$ and do the radial integral first:

$$\frac{S(q)}{D^2}=\int_0^{2\pi}\!d\varphi\int_0^\infty\! r\,e^{-(s+iq\cos\varphi)r}dr=\int_0^{2\pi}\!\frac{d\varphi}{(s+iq\cos\varphi)^2}=-\frac{d}{ds}\int_0^{2\pi}\!\frac{d\varphi}{s+iq\cos\varphi}.$$

The imaginary part of the last integrand changes sign under $\varphi\to\varphi+\pi$ and drops out. The real part is the same in all four quadrants. With $t=\tan\varphi$,

$$\int_0^{2\pi}\frac{s\,d\varphi}{s^2+q^2\cos^2\varphi}=4\int_0^\infty\frac{s\,dt}{s^2t^2+s^2+q^2}=\frac{2\pi}{\sqrt{s^2+q^2}} .$$

Applying $-d/ds$ gives $2\pi s/(s^2+q^2)^{3/2}$, and with $s=1/a$

$$S(q)=\frac{2\pi D^2a^2}{(1+q^2a^2)^{3/2}} .$$

Inserting the two values of $a$ gives $\rho(q)$. The bracket in $\rho$ equals $\tfrac12+\tfrac12(1+q^2\Lambda^2)^{-1}$, which falls from 1 to $\tfrac12$. Therefore $\rho$ falls from 2 to $2\cdot2^{-3/2}=1/\sqrt2$. ∎

The ratio has to drop below one somewhere, because the total power is the same. With $x=qa$,

$$\int\frac{d^2q}{(2\pi)^2}S(q)=D^2\int_0^\infty\frac{x\,dx}{(1+x^2)^{3/2}}=D^2$$

for either $a$. The plain convention has more long-wavelength roughness and less short-wavelength roughness. The spectra cross where the bracket equals $c=2^{-2/3}$. From $1+q^2\Lambda^2/2=c(1+q^2\Lambda^2)$,

$$(q\Lambda)^2=\frac{1-c}{c-1/2},\qquad q\Lambda=1.687 .$$

The factor 2 also depends on dimension. For a height profile along a line, the transform is

$$2D^2\,\mathrm{Re}\int_0^\infty e^{-x/a-iqx}dx=\frac{2D^2a}{1+q^2a^2},$$

whose value at $q=0$ is proportional to $a$, not $a^2$. The ratio there is $\sqrt2$. The length conversion is unchanged, since it concerns the covariance itself.

The $\sqrt2$ has a definite effect. A Gaussian covariance $D^2e^{-r^2/\Lambda^2}$ has $S(0)=2\pi D^2\int_0^\infty re^{-r^2/\Lambda^2}dr=\pi D^2\Lambda^2$, equal to the root-two value. In that convention an exponential and a Gaussian with the same quoted $D$ and $\Lambda$ have the same zero-wavevector power, though different shapes.

## From roughness to a scattering rate

A factor 2 in $S(0)$ does not mean a factor 2 in mobility. To see what it does mean, consider electrons in one subband against a hard wall, with potential energy $V(z)$ for $z>0$. Where the wall is displaced slowly along the plane to $z=h$, put $z=z'+h$. The wall is then back at $z'=0$ and the potential is $V(z'+h)\simeq V(z')+hV'(z')$. To first order the subband edge moves by $Fh$, with $F=\langle V'\rangle$.

Let $n$ be the electron density, $N$ the depletion charge density per area divided by $e$, and $p(z)$ the normalised subband profile. The depletion field is taken as uniform across the layer. Gauss's law gives $V'(z)=(e^2/\epsilon_s)[N+nP(z)]$, where $P(z)=\int_z^\infty p\,dz'$. Since $p=-P'$, the mean of $P$ is $-\int_0^\infty P'P\,dz=\tfrac12P(0)^2=\tfrac12$, and

$$F=\frac{e^2}{\epsilon_s}\Big(N+\frac n2\Big).$$

The perturbation $Fh(\mathbf r)$ has mean squared matrix element $F^2S(q)/A$ between plane waves in area $A$. Each elastic collision through angle $\theta$ removes the fraction $1-\cos\theta$ of the forward momentum. In the Born approximation, for a parabolic isotropic band of mass $m$,

$$\frac1\tau=\frac{2\pi}\hbar\int\frac{d^2k'}{(2\pi)^2}F^2S(q)(1-\cos\theta)\,\delta(E'-E).$$

Using $k'dk'=(m/\hbar^2)dE'$,

$$\frac1\tau=\frac{mF^2}{2\pi\hbar^3}\int_0^{2\pi}S(q)(1-\cos\theta)\,d\theta,\qquad q=2k\sin(\theta/2).$$

Insert the spectrum and define $u=4k^2a^2$. With $\phi=\theta/2$,

$$\frac1\tau=\frac{mF^2D^2a^2}{\hbar^3}J(u),\qquad J(u)=8\int_0^{\pi/2}\frac{\sin^2\phi\,d\phi}{(1+u\sin^2\phi)^{3/2}} .$$

The integral has a closed form. Put $\psi=\pi/2-\phi$, $M=u/(1+u)$ and $\Delta=\sqrt{1-M\sin^2\psi}$, so that $1+u\cos^2\psi=(1+u)\Delta^2$. Differentiation, with $M\sin^2\psi=1-\Delta^2$, gives

$$\frac d{d\psi}\frac{\sin\psi\cos\psi}\Delta=\frac{\cos^2\psi-\sin^2\psi}\Delta+\frac{\cos^2\psi(1-\Delta^2)}{\Delta^3}=\frac{\cos^2\psi}{\Delta^3}-\frac{\sin^2\psi}\Delta .$$

The left side integrates to zero over the quarter turn. Hence

$$\int_0^{\pi/2}\frac{\cos^2\psi}{\Delta^3}d\psi=\int_0^{\pi/2}\frac{1-\Delta^2}{M\Delta}d\psi=\frac{K(M)-E(M)}M,$$

with $K=\int_0^{\pi/2} d\psi/\Delta$ and $E=\int_0^{\pi/2}\Delta\,d\psi$ the complete elliptic integrals. Therefore

$$J(u)=\frac{8[K(M)-E(M)]}{u\sqrt{1+u}} .$$

For equal quoted parameters and the same electrons, the rate ratio depends on $k\Lambda$ alone:

$$R=\frac{\tau_{\rm s}}{\tau_{\rm p}}=\frac{2J(u)}{J(u/2)},\qquad u=4k^2\Lambda^2 .$$

It is also the average of $\rho(q)$ with weight $S_{\rm s}(q)(1-\cos\theta)$, so it lies between $\rho(2k)$ and 2.

For small $u$, expand the denominator of the integrand. Since $\int_0^{\pi/2}\sin^2\phi\,d\phi=\pi/4$ and $\int_0^{\pi/2}\sin^4\phi\,d\phi=3\pi/16$, $J\simeq2\pi(1-9u/8)$ and

$$R\simeq2\Big(1-\frac94k^2\Lambda^2\Big).$$

For large $u$, angles between about $u^{-1/2}$ and 1 contribute $8u^{-3/2}\int d\phi/\phi$, so $J\simeq4u^{-3/2}(\ln u+\text{const})$. The powers give $2\cdot2^{-3/2}$, and $R$ approaches $1/\sqrt2$ logarithmically slowly. In between, the rates are equal at $k\Lambda=1.302$.

## An inversion layer

Take rough values in the regime of electrons at oxidised (001) silicon: $n=5\times10^{12}$ cm$^{-2}$, $N=10^{12}$ cm$^{-2}$, in-plane mass $0.19\,m_0$, two occupied valleys and $\epsilon_s=11.7\,\epsilon_0$. The mean field is

$$\frac Fe=\frac{e(1.0+2.5)\times10^{16}\ \text{m}^{-2}}{11.7\,\epsilon_0}=0.541\ \text{MV/cm}.$$

Displacing the wall slightly in the self-consistent Hartree potential and differencing the subband energies gives the same 0.541 MV/cm.

With two spins and two valleys, $n=4\pi k_F^2/(2\pi)^2$, so $k_F=\sqrt{\pi n}=0.396$ nm$^{-1}$ and $k_F\Lambda=0.594$. This is neither small nor large. At zero temperature the unscreened Born rates are

$$\tau_{\rm p}^{-1}=9.14\times10^{12}\ \text{s}^{-1},\qquad \tau_{\rm s}^{-1}=6.83\times10^{12}\ \text{s}^{-1}.$$

Their ratio is $R=1.34$, between $\rho(2k_F)=1.19$ and 2 as required. The mobilities $e\tau/m$ are about 1010 and 1350 cm²/Vs. If 1.50 nm was quoted in the root-two convention and is entered in the plain formula, the mobility comes out 25% below the value that the quoted roughness implies in this model. Entering $1.50/\sqrt2=1.06$ nm removes the discrepancy.

Keeping the wrong length and dividing $D$ by $\sqrt2$ is no substitute. It repairs $S(0)$, but it halves the whole plain spectrum, including the part near $2k_F$ that was too strong by 19%, not by 100%. The rate becomes 0.669 of the correct one, and the mobility $1/0.669=1.49$ times the correct one. Here the false repair does more harm than the original error.

The sign of the error depends on the length. With $D$ and the electron density held fixed:

| Quoted $\Lambda$ (nm) | Rate ratio, plain/root-two |
|---|---|
| 0.5 | 1.85 |
| 1.5 | 1.34 |
| 3.0 | 1.03 |
| 6.0 | 0.88 |
| 12.0 | 0.82 |

In this unscreened, zero-temperature model the rates coincide at $\Lambda=3.29$ nm. Screening and temperature shorten that length, to about 1.9 nm when both are included at 300 K in one subband. Agreement between two mobility calculations near such a crossing would not show that their conventions agree. At longer lengths the plain reading gives the higher mobility, because large-angle scattering then probes wavevectors where the plain spectrum is the weaker one.

## What a real layer changes

**Screening.** Electrons rearrange and weaken the perturbation, replacing $S$ by $S/\varepsilon(q)^2$. For a parabolic band at zero temperature the static response per unit potential is

$$\chi=4\int_{k<k_F}\frac{d^2k}{(2\pi)^2}\,\frac{2}{E_{\mathbf k+\mathbf q}-E_{\mathbf k}},\qquad E_{\mathbf k+\mathbf q}-E_{\mathbf k}=\frac{\hbar^2}{2m}(q^2+2kq\cos\theta).$$

The principal-value angular integral of $1/(q^2+2kq\cos\theta)$ is zero for $2k>q$ and $2\pi/(q\sqrt{q^2-4k^2})$ for $2k<q$. As $\int_0^{q/2}k\,dk/\sqrt{q^2-4k^2}=q/4$, the result for $q\le2k_F$ is $\chi=2m/(\pi\hbar^2)$, independent of $q$. Then $\varepsilon=1+\chi v(q)$, where $v$ is the average over the layer profile of

$$\frac{e^2}{2\epsilon_sq}\Big[e^{-q|z-z'|}+\frac{\epsilon_s-\epsilon_i}{\epsilon_s+\epsilon_i}e^{-q(z+z')}\Big].$$

The second term is the image in the oxide, for which $\epsilon_i=3.9\,\epsilon_0$; call its coefficient $g$. In the oxide the potential is $t\,e^{-q(z'-z)}$ in the same units. Continuity of the potential at $z=0$ gives $1+g=t$, and continuity of the normal displacement gives $\epsilon_s(1-g)=\epsilon_i t$. Eliminating $t$ gives $g=(\epsilon_s-\epsilon_i)/(\epsilon_s+\epsilon_i)$.

Screening raises the mobilities to about 5800 and 7400 cm²/Vs, more than a factor five. The ratio changes much less, to 1.28. It falls because $v(q)$ decreases with $q$: screening removes most weight at small $q$, where $\rho$ is largest.

These mobilities keep $Fh$ as the whole perturbation. In a real layer the displaced oxide boundary also carries polarisation charge, and the electron charge that moves with the wall has an image in the oxide. Including both to first order lowers the mobilities, screened or unscreened, by about 40%, but changes the ratios between the conventions by only about 1%.

**Temperature.** In one two-dimensional subband the density of states is constant and the squared velocity is proportional to energy, so $\tau$ is averaged with weight $E(-\partial f/\partial E)$. At 300 K, unscreened and at fixed density, the mobilities are about 1950 and 2200 cm²/Vs, with ratio 1.13. The average includes electrons with larger $k\Lambda$, for which the two conventions give closer rates, or rates in the opposite order.

The single-subband assumption itself fails at room temperature. The two occupied valleys have a mass of about $0.92\,m_0$ normal to the wall, and their second subband lies about 53 meV above the first. The lowest subband of the other four valleys, whose normal mass is $0.19\,m_0$, happens to lie at nearly the same energy. That exceeds the Fermi energy of 31.5 meV, so they are empty at zero temperature. At 300 K, however, 51% of the electrons would occupy higher subbands if the zero-temperature potential were kept. The 300 K figures therefore show the thermal effect within one unscreened subband; they do not describe a working transistor. Screening can even reverse the direction of the effect, because it weakens as the layer warms: with it, the one-subband mobilities here fall between zero temperature and 300 K, while the ratio at 300 K remains about 1.1.

**Linear coupling and Born approximation.** Moving the wall inward by the full rms height in the fixed potential raises the subband energy by 16% less than $FD$, because the electrons move into a weaker field. The Born approximation requires weak scattering. For the plain rate, $k_F$ times the transport mean free path is 10.5, so this path is well above $1/k_F$, as it must be. This is only a consistency check: the path is computed from the Born rate itself, and the check does not show how accurate that rate is.

Rms heights of a few tenths of a nanometre and correlation lengths of one to a few nanometres are typical sizes for this interface, as rough figures. Room-temperature electron mobility in such layers is roughly several hundred cm²/Vs, well below the screened values above. Phonons and charged centres, absent from the model, also limit it. For the 1.50 nm example, sharing the scattering with an energy-independent rate makes the fractional error in the total mobility smaller than that in the roughness-limited part. This need not hold near a length where the two conventions happen to give equal roughness-limited mobilities. The mobilities here are thus not device predictions. The length conversion needs none of the transport assumptions: it requires only that both sources mean an exponential covariance and the same rms height.

Before a length is transferred, the useful question is where the published covariance falls to $D^2/e$. That distance is $a$, and $a$ is what the plain formula takes. If the source gives a spectrum instead, $a=\sqrt{S(0)/(2\pi D^2)}$ in the Fourier normalisation used here. Most of the computed values are collected in the numerical output below.

## Numbers as computed

```
rms height: 0.40 nm; quoted length: 1.50 nm
electron density: 5.00e+12 cm^-2
depletion density: 1.00e+12 cm^-2
masses m_t, m_l: 0.190, 0.916 m0; ground valleys: 2
relative permittivities, layer and oxide: 11.7, 3.9
converted plain length: 1.0607 nm
S(0) plain: 2.2619 nm^4
S(0) root-two: 1.1310 nm^4
S(0) Gaussian, same length: 1.1310 nm^4
S(0) ratio, plane: 2.000000; line profile: 1.414214
q*L where spectra are equal: 1.6874
spectral ratio at q*L = 40: 0.7078
patch side: 30.0 nm
rms of patch mean, plain: 0.04696 nm
rms of patch mean, root-two: 0.03386 nm
patch variance ratio: 1.9235
Fermi wavevector: 0.3963 nm^-1; k_F*L: 0.5945
Fermi energy above subband edge: 31.50 meV
spectral ratio at q = 2 k_F: 1.1893
mean field: 0.5413 MV/cm
field from displaced wall: 0.5413 MV/cm
rate plain: 9.1444e+12 s^-1; root-two: 6.8326e+12 s^-1
rate ratio plain/root-two: 1.3383
rate ratio after dividing plain height by sqrt(2): 0.6692
mobility plain: 1012.3 cm2/Vs
mobility root-two: 1354.8 cm2/Vs
mobility error of wrong reading: -25.28 %
k*L where rates are equal: 1.3022
quoted length for equal rates here: 3.286 nm
rate ratio for quoted length 0.5 nm: 1.8473
rate ratio for quoted length 1.5 nm: 1.3383
rate ratio for quoted length 3.0 nm: 1.0274
rate ratio for quoted length 6.0 nm: 0.8804
rate ratio for quoted length 12.0 nm: 0.8196
dielectric function at 2 k_F: 1.987
screened mobility plain: 5793 cm2/Vs
screened mobility root-two: 7390 cm2/Vs
screened rate ratio: 1.2757
temperature of thermal average: 300 K
thermal mobility plain, unscreened: 1951.1 cm2/Vs
thermal mobility root-two, unscreened: 2200.3 cm2/Vs
thermal mobility ratio root-two/plain: 1.1277
second-subband gap: 52.85 meV
fourfold-valley subband gap: 52.78 meV
grid shift of second-subband gap: 0.0032 meV
grid shift of fourfold-valley gap: -0.0044 meV
electrons in higher subbands at 300 K: 51.3 %
nonlinearity, wall moved in by rms height: -15.61 %
k_F times mean free path, plain: 10.47
```
